# A Potts Model of Copper Grain Growth: Clock, Lattice and Temperature Artefacts: a numerical check

```python
# Result under test: a large isolated grain in a zero-temperature Potts model
# loses area at a constant rate, 2 cells/MCS (4 neighbours) or 4 cells/MCS
# (8 neighbours), although its local law v = a(theta)*curvature is anisotropic.
# z: neighbours; T: temperature in J/kB; J: energy of one unlike pair;
# MCS: one attempted update per site on average; theta: normal angle;
# C4: sum(r^4 cos 4phi)/sum(r^4) over a grain, measured from its centroid.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import dawsn, expit

rng = np.random.default_rng(2718)


def unlike_count(s, z):
    vertical = np.roll(s, 1, -2) + np.roll(s, -1, -2)
    column = s if z == 4 else vertical + s
    ones = vertical + np.roll(column, 1, -1) + np.roll(column, -1, -1)
    return ones + s * (z - 2 * ones)


def flip_table(z, T):
    n = np.arange(z + 1)
    if T == 0:
        return 0.5 * (1 + np.sign(2 * n - z))
    return expit((2 * n - z) / T)


def signed_drift(s, z):
    return (1 - 2 * s) * flip_table(z, 0)[unlike_count(s, z)]


def colour_masks(L, z):
    x, y = np.indices((L, L))
    colour = (x + y) % 2 if z == 4 else 2 * (x % 2) + y % 2
    return np.array([colour == c for c in range(2 if z == 4 else 4)])


def update(s, mask, table, z, restricted=True):
    n = unlike_count(s, z)
    chosen = mask & (n > 0) if restricted else mask
    site = np.flatnonzero(chosen)
    p = table[n.reshape(-1)[site]]
    flip = site[rng.random(site.size) < p]
    s.reshape(-1)[flip] ^= 1


# Local mean motion, evaluated from the flip rule on random boundaries.
L = 80
h = 40 + np.cumsum(rng.integers(-1, 2, L))
h += 40 - int(round(h.mean()))
x, y = np.indices((L, L))
s = (y <= h[:, None]).astype(np.int8)
mean_change = signed_drift(s, 8).sum(1)[1:-1]
assert np.allclose(mean_change, 0.5 * (h[2:] + h[:-2] - 2 * h[1:-1]))

L = 60
w = np.cumsum(rng.choice([-1, 1], 2 * L))
w = w - w[L] + L
x, y = np.indices((L, L))
s = (x + y <= w[x - y + L]).astype(np.int8)
drift = 2 * signed_drift(s, 4) * (abs(x + y - L) <= 24)
for p in range(-15, 16):
    i = p + L
    found = drift[x - y == p].sum()
    assert abs(found - 0.5 * (w[i + 1] + w[i - 1] - 2 * w[i])) < 1e-12


# Boundary energy per length: bond counting against the angular formula.
def line_energy(theta, z):
    c, q = abs(np.cos(theta)), abs(np.sin(theta))
    return c + q + (2 * np.maximum(c, q) if z == 8 else 0)


L = 80
x, y = np.indices((L, L))
for z in (4, 8):
    for num, den in ((0, 1), (1, 3), (1, 1)):
        s = (y <= 10 + x * num // den).astype(np.int8)
        bonds = (s * unlike_count(s, z))[18:60, 3:77].sum()
        length = 42 * np.hypot(1, num / den)
        assert abs(bonds / length - line_energy(np.arctan(num / den), z)) < 1e-9
angles = np.linspace(0, np.pi / 2, 20001)
energy_ratio = {z: line_energy(angles, z).max() / line_energy(angles, z).min()
                for z in (4, 8)}


# Angular reduced mobility and its integral.
def local_a(theta, z):
    c, q = abs(np.cos(theta)), abs(np.sin(theta))
    if z == 4:
        return 0.5 / (c + q) ** 2
    return 0.5 / np.maximum(c, q) ** 2


rate_theory = {z: 8 * quad(local_a, 0, np.pi / 4, args=(z,))[0] for z in (4, 8)}
a_range = {z: (local_a(angles, z).min(), local_a(angles, z).max())
           for z in (4, 8)}

# Self-similar shape for 8 neighbours; the 4-neighbour shape is turned 45 deg.
u = brentq(lambda v: 4 * v * dawsn(v) - 1, 0.1, 0.9)
k_shape = (2 * u * np.exp(-u * u)) ** 2
xi_end = u / np.sqrt(k_shape)


def profile(xi):
    g = np.exp(k_shape * xi * xi)
    slope = -2 * np.sqrt(k_shape) * g * dawsn(np.sqrt(k_shape) * xi)
    return g + xi * slope, g


def fourth_moment(xi, harmonic):
    f, g = profile(xi)
    return (xi * xi + f * f) ** 2 * g * np.cos(harmonic * np.arctan2(xi, f))


c4_theory = (quad(fourth_moment, 0, xi_end, args=(4,))[0]
             / quad(fourth_moment, 0, xi_end, args=(0,))[0])
diagonal_ratio = np.sqrt(2) * xi_end
shape_area = 8 * quad(lambda v: profile(v)[0] - v, 0, xi_end)[0]
assert abs(2 * k_shape * shape_area - rate_theory[8]) < 1e-7

# Replicas of one shrinking grain.
BOX, RADIUS, REPLICAS = 52, 22, 128
axis = np.arange(BOX) - (BOX - 1) / 2
plane = axis[:, None] + 1j * axis[None, :]
disc = (abs(plane) < RADIUS).astype(np.int8)
start_area = int(disc.sum())


def shape_c4(s):
    area = np.maximum(s.sum((1, 2)), 1)
    centre = (s * plane).sum((1, 2)) / area
    square = (plane - centre[:, None, None]) ** 2
    top = (s * (square.real ** 2 - square.imag ** 2)).sum((1, 2))
    bottom = (s * (square.real ** 2 + square.imag ** 2)).sum((1, 2))
    return top / np.maximum(bottom, 1e-9)


def shrink(z, T, cyclic=False):
    s = np.repeat(disc[None], REPLICAS, axis=0)
    masks, table = colour_masks(BOX, z), flip_table(z, T)
    nc = len(masks)
    times, areas, shapes, drifts = [0], [s.sum((1, 2))], [], []
    t = 0
    while areas[-1].mean() > 0.4 * start_area and t < 2000:
        for step in range(nc):
            if cyclic:
                pick = np.full(REPLICAS, step)
            else:
                pick = rng.integers(nc, size=REPLICAS)
            update(s, masks[pick], table, z)
        t += 1
        if t % 5 == 0:
            times.append(t)
            areas.append(s.sum((1, 2)))
            if areas[-1].mean() < 0.6 * start_area and t % 10 == 0:
                shapes.append(shape_c4(s))
            if T == 0 and t % 25 == 0:
                drifts.append(-signed_drift(s, z).sum((1, 2)))
    times, areas = np.array(times), np.array(areas)
    loss = (areas[0] - areas[-1]) / times[-1]
    mid = len(times) // 2
    early = (areas[0] - areas[mid]).mean() / times[mid]
    late = (areas[mid] - areas[-1]).mean() / (times[-1] - times[mid])
    c4 = np.mean(shapes, axis=0)
    root = np.sqrt(REPLICAS)
    return dict(rate=loss.mean(), err=loss.std(ddof=1) / root,
                ratio=late / early, c4=c4.mean(),
                c4err=c4.std(ddof=1) / root,
                drift=np.mean(drifts) if drifts else np.nan)


HOT = {4: 0.8, 8: 1.6}
runs = {(z, T): shrink(z, T) for z in (4, 8) for T in (0, HOT[z])}
for (z, T), r in runs.items():
    assert abs(r["ratio"] - 1) < 0.15  # sampling noise of two half-runs
    if T == 0:
        assert r["err"] < 0.03 * r["rate"]
        assert abs(r["rate"] - rate_theory[z]) < 4 * r["err"]
        assert abs(r["drift"] / rate_theory[z] - 1) < 0.01
        # finite grains fluctuate, which shifts C4 at second order
        expected = c4_theory if z == 8 else -c4_theory
        assert abs(r["c4"] - expected) < 0.02
assert abs(runs[4, HOT[4]]["c4"]) < abs(runs[4, 0]["c4"])
ordered = shrink(4, 0, cyclic=True)
assert abs(ordered["rate"] / (2 * rate_theory[4]) - 1) < 0.06

# Bulk flicker with unrestricted flips against the exact magnetization.
s = np.zeros((32, 64, 64), dtype=np.int8)
masks, table = colour_masks(64, 4), flip_table(4, HOT[4])
fractions = []
for t in range(300):
    for m in masks:
        update(s, np.broadcast_to(m, s.shape), table, 4, restricted=False)
    if t >= 60:
        fractions.append(s.mean())
flicker = np.mean(fractions)
flicker_exact = (1 - (1 - np.sinh(1 / HOT[4]) ** -4) ** 0.125) / 2
assert abs(flicker / flicker_exact - 1) < 0.04

# Many grains.
NEAR = [(1, 0), (-1, 0), (0, 1), (0, -1)]
ALL = NEAR + [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def mobile_sites(label, z):
    around = np.array([np.roll(label, d, (0, 1)) for d in ALL[:z]])
    count = (around[:, None] == around[None]).sum(0)
    own = (around == label).sum(0)
    other = np.where(around != label, count, 0).max(0)
    return int(((other >= own) & (other > 0)).sum())


x, y = np.indices((24, 24))
row = y // 6
bricks = 3 * row + ((x + 4 * (row % 2)) % 24) // 8
brick_mobile = {z: mobile_sites(bricks, z) for z in (4, 8)}
assert brick_mobile[4] == 0 and brick_mobile[8] > 0

SIZE = 200


def grow(z, T, wanted):
    spin = np.arange(SIZE * SIZE)
    index = spin.reshape(SIZE, SIZE).copy()
    around_index = np.array([np.roll(index, d, (0, 1)).ravel()
                             for d in ALL[:z]])
    sites = [np.flatnonzero(m) for m in colour_masks(SIZE, z)]
    tables = [around_index[:, q] for q in sites]
    saved = {}
    for t in range(1, max(wanted) + 1):
        for c in rng.integers(len(sites), size=len(sites)):
            around, own = spin[tables[c]], spin[sites[c]]
            act = np.flatnonzero((around != own).any(0))
            around, own = around[:, act], own[act]
            count = (around[:, None] == around[None]).sum(0)
            if T == 0:
                score = count + rng.random(count.shape)
            else:
                score = count / T - np.log(count) + rng.gumbel(size=count.shape)
            best = score.argmax(0)
            cols = np.arange(act.size)
            new = around[best, cols]
            if T > 0:
                absent = ~(around == own).any(0)
                stay = absent & (rng.gumbel(size=act.size) > score[best, cols])
                new = np.where(stay, own, new)
            spin[sites[c][act]] = new
        if t in wanted:
            saved[t] = spin.copy()
    return saved


def mean_area(spin):
    return spin.size / np.unique(spin).size


def side_numbers(spin):
    grid, total = spin.reshape(SIZE, SIZE), spin.size
    codes = []
    for ax in (0, 1):
        other = np.roll(grid, 1, ax)
        d = grid != other
        a, b = grid[d], other[d]
        codes.append(np.minimum(a, b) * total + np.maximum(a, b))
    pairs = np.unique(np.concatenate(codes))
    ends = np.concatenate([pairs // total, pairs % total])
    return np.bincount(ends, minlength=total)


T_GROW = 0.5
windows = [(150, 160), (200, 210), (250, 260)]
snap8 = grow(8, 0, {100, 300} | {t for pair in windows for t in pair})
snap4 = grow(4, 0, {100, 300})
snap4hot = grow(4, T_GROW, {100, 300})


def exponent(q):
    return np.log(mean_area(q[300]) / mean_area(q[100])) / np.log(3)


exp8, exp4, exp4hot = exponent(snap8), exponent(snap4), exponent(snap4hot)
assert exp4 < 0.5 * exp8 and exp4 < exp4hot
side, speed = [], []
for t0, t1 in windows:
    a0 = np.bincount(snap8[t0], minlength=SIZE ** 2)
    a1 = np.bincount(snap8[t1], minlength=SIZE ** 2)
    live = a0 > 0
    side.append(side_numbers(snap8[t0])[live])
    speed.append((a1 - a0)[live] / (t1 - t0))
side, speed = np.concatenate(side), np.concatenate(speed)
vnm_slope = np.polyfit(side - 6, speed, 1)[0]
vnm_theory = rate_theory[8] / 6
# Only approximate: grains are few cells wide and junctions are anisotropic.
assert 0.5 < vnm_slope / vnm_theory < 1.5

# Rough copper-film scale; inputs in SI unless the name gives another unit.
cell_nm, thick_nm, mobility_nm2_h = 10.0, 500.0, 5000.0
gamma, gamma_surface, gamma_twin = 0.6, 1.7, 0.024
dislocations, shear, burgers = 3e14, 48e9, 0.256e-9
temperature, activation_eV = 295.0, 0.9
mcs_s = 3600 * rate_theory[8] * cell_nm ** 2 / (2 * np.pi * mobility_nm2_h)
radius_nm = RADIUS * cell_nm
life_h = radius_nm ** 2 / (2 * mobility_nm2_h)
curvature_MPa = gamma / (radius_nm * 1e-9) / 1e6
stored_MPa = 0.5 * dislocations * shear * burgers ** 2 / 1e6
groove_nm = 2 * thick_nm * gamma_surface / gamma
bond_J = (gamma * cell_nm * thick_nm * 1e-18 / line_energy(angles, 8).mean())
bond_kT = bond_J / (const.k * temperature)
speedup = np.exp(activation_eV * const.e / const.k
                 * (1 / temperature - 1 / (temperature + 10)))

print(f"Grain radius {RADIUS} cells, area {start_area} cells, {REPLICAS} runs")
for z in (4, 8):
    lo, hi = a_range[z]
    mean_a = rate_theory[z] / (2 * np.pi)
    print(f"z={z}: energy max/min {energy_ratio[z]:.4f}")
    print(f"z={z}: a min {lo:.3f}, mean {mean_a:.4f}, max {hi:.3f} cell^2/MCS")
    print(f"z={z}: a/mean min {lo / mean_a:.3f}, max {hi / mean_a:.3f}")
    print(f"z={z}: theory area loss {rate_theory[z]:.4f} cells/MCS")
for (z, T), r in runs.items():
    print(f"z={z} T={T} J/kB: loss {r['rate']:.3f} +- {r['err']:.3f} cells/MCS")
    print(f"  late/early rate {r['ratio']:.3f}; C4 {r['c4']:.4f}"
          f" +- {r['c4err']:.4f}")
    if T == 0:
        print(f"  mean conditional loss {r['drift']:.5f} cells/MCS")
print(f"Shape: u {u:.5f}, k {k_shape:.5f}, xi_end {xi_end:.5f}")
print(f"Shape: diagonal/axis radius z=8 {diagonal_ratio:.4f}")
print(f"Shape theory: C4 z=8 {c4_theory:.4f}, z=4 {-c4_theory:.4f}")
print(f"Alternating z=4 loss {ordered['rate']:.3f}"
      f" +- {ordered['err']:.3f} cells/MCS")
print(f"Flicker z=4 T={HOT[4]}: simulated {flicker:.5f},"
      f" exact {flicker_exact:.5f}")
print(f"Brick mobile sites: z=4 {brick_mobile[4]}, z=8 {brick_mobile[8]}")
for name, q, e in (("z=8 T=0", snap8, exp8), ("z=4 T=0", snap4, exp4),
                   (f"z=4 T={T_GROW}", snap4hot, exp4hot)):
    print(f"{name}: mean area at 100, 300 MCS {mean_area(q[100]):.1f},"
          f" {mean_area(q[300]):.1f} cells; exponent {e:.3f}")
print(f"Side-number slope: measured {vnm_slope:.3f},"
      f" angular mean {vnm_theory:.3f} cells/MCS")
print(f"Side-number sample {side.size} grain records")
print(f"Cu inputs: cell {cell_nm:.0f} nm, film {thick_nm:.0f} nm,"
      f" mobility {mobility_nm2_h:.0f} nm^2/h")
print(f"Cu energies: boundary {gamma}, surface {gamma_surface},"
      f" twin {gamma_twin} J/m^2")
print(f"Cu dislocations {dislocations:.1e} m^-2, shear {shear / 1e9:.0f} GPa,"
      f" Burgers {burgers * 1e9:.3f} nm")
print(f"Cu temperature {temperature:.0f} K, activation {activation_eV} eV")
print(f"One z=8 MCS {mcs_s:.2f} s; radius {radius_nm:.0f} nm;"
      f" lifetime {life_h:.2f} h")
print(f"Curvature pressure {curvature_MPa:.3f} MPa;"
      f" stored energy {stored_MPa:.3f} MPa")
print(f"Groove stagnation radius {groove_nm:.0f} nm")
print(f"Grain diameter/film thickness {2 * radius_nm / thick_nm:.2f}")
print(f"Random/twin boundary energy {gamma / gamma_twin:.1f}")
print(f"Physical J/kBT {bond_kT:.2e}; hot z=8 run J/kBT {1 / HOT[8]:.3f}")
print(f"Mobility factor for +10 K {speedup:.2f}")
print("tests ok")
```

Running it gives:

```
Grain radius 22 cells, area 1528 cells, 128 runs
z=4: energy max/min 1.4142
z=4: a min 0.250, mean 0.3183, max 0.500 cell^2/MCS
z=4: a/mean min 0.785, max 1.571
z=4: theory area loss 2.0000 cells/MCS
z=8: energy max/min 1.1180
z=8: a min 0.500, mean 0.6366, max 1.000 cell^2/MCS
z=8: a/mean min 0.785, max 1.571
z=8: theory area loss 4.0000 cells/MCS
z=4 T=0 J/kB: loss 2.012 +- 0.020 cells/MCS
  late/early rate 1.015; C4 -0.0795 +- 0.0040
  mean conditional loss 2.00000 cells/MCS
z=4 T=0.8 J/kB: loss 1.283 +- 0.055 cells/MCS
  late/early rate 0.908; C4 -0.0066 +- 0.0100
z=8 T=0 J/kB: loss 3.986 +- 0.028 cells/MCS
  late/early rate 1.019; C4 0.0623 +- 0.0027
  mean conditional loss 4.00000 cells/MCS
z=8 T=1.6 J/kB: loss 2.507 +- 0.048 cells/MCS
  late/early rate 0.937; C4 0.0239 +- 0.0068
Shape: u 0.55236, k 0.66297, xi_end 0.67838
Shape: diagonal/axis radius z=8 0.9594
Shape theory: C4 z=8 0.0617, z=4 -0.0617
Alternating z=4 loss 3.980 +- 0.043 cells/MCS
Flicker z=4 T=0.8: simulated 0.01021, exact 0.01019
Brick mobile sites: z=4 0, z=8 48
z=8 T=0: mean area at 100, 300 MCS 83.0, 212.8 cells; exponent 0.857
z=4 T=0: mean area at 100, 300 MCS 11.3, 11.4 cells; exponent 0.012
z=4 T=0.5: mean area at 100, 300 MCS 61.3, 149.8 cells; exponent 0.813
Side-number slope: measured 0.580, angular mean 0.667 cells/MCS
Side-number sample 850 grain records
Cu inputs: cell 10 nm, film 500 nm, mobility 5000 nm^2/h
Cu energies: boundary 0.6, surface 1.7, twin 0.024 J/m^2
Cu dislocations 3.0e+14 m^-2, shear 48 GPa, Burgers 0.256 nm
Cu temperature 295 K, activation 0.9 eV
One z=8 MCS 45.84 s; radius 220 nm; lifetime 4.84 h
Curvature pressure 2.727 MPa; stored energy 0.472 MPa
Groove stagnation radius 2833 nm
Grain diameter/film thickness 0.88
Random/twin boundary energy 25.0
Physical J/kBT 2.40e+05; hot z=8 run J/kBT 0.625
Mobility factor for +10 K 3.19
tests ok
```
